# Why a Falling Channel Current Can Signal Hole Emission from Buffer Acceptors: a numerical check

```python
# RESULT UNDER TEST
# Hole emission A0 -> A- + h+ and electron capture A0 + e- -> A- give
# the same negative back-gating once the carriers have been exchanged
# with contacts. For a buffer charge density rho at depth z,
#   delta n = integral rho*(1-z/L) dz / (1+(C_b+C_s)/D_T).
# n: channel electrons per area; L: buffer depth; C_b, C_s: barrier and
# buffer capacitances per area; D_T: thermal 2DEG density of states.
# Hole emission rate in atomic units:
#   e_p = 2*sigma_p*m_h*(kT)^2*exp(-E_A/kT)/(pi^2*g).
# E_A: level above valence band; g: degeneracy of neutral acceptor.
# Internal units: nm, V, eV, elementary charge; rates use cm and s.
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

KB = sc.k / sc.e
EPS0 = sc.epsilon_0 / sc.e * 1e-9
HB2 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
TO_CM2 = 1e14

# Rough model parameters, GaN-on-silicon regime
barrier, depth = 20.0, 4000.0
carbon_top, carbon_bottom = 300.0, 1000.0
eps_barrier, eps_gan = 9.0, 9.5
mass_e, mass_h = 0.2, 1.5
gap, level_hole, level_deep = 3.4, 0.9, 1.7
degeneracy = 2.0
sigma_p, sigma_n = 1e-14, 1e-17       # cm2
acceptors, donors = 5e16, 3e16        # cm-3
neutral = acceptors - donors
temp0 = 400.0
polarization = 1.1e13 / TO_CM2
gate_potential, substrate_step = -0.8, -100.0
hole_mobility = 10.0                  # cm2/Vs
breakdown_rough = 3.0                 # MV/cm

built_in = gap - level_hole
rho = neutral * 1e-21
edge = np.sqrt(carbon_top**2 + 2 * built_in * EPS0 * eps_gan / rho)
assert carbon_top < edge < carbon_bottom
thickness = carbon_bottom - edge
sheet = rho * thickness
static = [(carbon_top, edge, -rho)]
emptied = (edge, carbon_bottom, -rho)
dos = mass_e / (np.pi * HB2)


def electrostatics(slabs, temp=temp0, bias=substrate_step, step=10.0):
    """Finite-element Poisson solution with a thermal 2DEG at z=0."""
    edges = [x for slab in slabs for x in slab[:2]]
    z = np.unique(np.concatenate([
        np.linspace(-barrier, 0, 11),
        np.arange(0, depth + step / 2, step), edges]))
    h, mid = np.diff(z), (z[1:] + z[:-1]) / 2
    stiff = EPS0 * np.where(mid < 0, eps_barrier, eps_gan) / h
    load = np.zeros(len(z))
    for top, bottom, density in slabs:
        charge = density * h * ((mid > top) & (mid < bottom))
        load[:-1] += charge / 2
        load[1:] += charge / 2
    channel = int(np.argmin(abs(z)))
    load[channel] += polarization
    substrate = bias - built_in
    rhs = load[1:-1].copy()
    rhs[0] += stiff[0] * gate_potential
    rhs[-1] += stiff[-1] * substrate
    band = np.zeros((3, len(rhs)))
    band[0, 1:] = -stiff[1:-1]
    band[1] = stiff[:-1] + stiff[1:]
    band[2, :-1] = -stiff[1:-1]
    unit = np.zeros(len(rhs))
    unit[channel - 1] = 1
    both = solve_banded((1, 1), band, np.column_stack([rhs, unit]))
    a, b = both[channel - 1]
    kt = KB * temp

    def mismatch(n):
        return n - dos * kt * np.logaddexp(0, (a - b * n) / kt)

    n = brentq(mismatch, 0, 1, xtol=1e-15, rtol=1e-13)
    phi = np.r_[gate_potential, both[:, 0] - n * both[:, 1], substrate]
    return n, mid, -np.diff(phi) / h


def predicted_change(slabs, n, shift=0.0):
    """Linear back-gating formula; shift moves the channel plane."""
    length = depth - shift
    weighted = sum(d * (b - a) * (1 - ((a + b) / 2 - shift) / length)
                   for a, b, d in slabs)
    front = barrier + shift * eps_barrier / eps_gan
    cap = EPS0 * (eps_barrier / front + eps_gan / length)
    thermal_dos = dos * (1 - np.exp(-n / (dos * KB * temp0)))
    return weighted / (1 + cap / thermal_dos)


X = np.linspace(0, 8, 4001)


def mean_speed(temp, mass):
    ratio = trapezoid(X**3 * np.exp(-X**2), X)
    ratio /= trapezoid(X**2 * np.exp(-X**2), X)
    return 100 * ratio * np.sqrt(2 * sc.k * temp / (mass * sc.m_e))


def carrier_density(temp, mass, distance):
    """Band integral; distance is from Fermi level to band edge."""
    kt = KB * temp
    factor = np.sqrt(2) * (mass / HB2)**1.5 / np.pi**2
    integrand = 2 * kt**1.5 * X**2 / (np.exp(X**2 + distance / kt) + 1)
    return 1e21 * factor * trapezoid(integrand, X)


def rates(temp, level, mass=mass_h):
    """Emission from detailed balance at an arbitrary Fermi level."""
    fermi = 1.7
    p = carrier_density(temp, mass, fermi)
    n = carrier_density(temp, mass_e, gap - fermi)
    minus_to_neutral = np.exp((fermi - level) / (KB * temp)) / degeneracy
    cp = sigma_p * mean_speed(temp, mass)
    cn = sigma_n * mean_speed(temp, mass_e)
    return cp * p * minus_to_neutral, cn * n / minus_to_neutral, cp, cn


# Back-gating and hole destinations
n_rest, mid_rest, field_rest = electrostatics(static, bias=0)
assert np.max(abs(field_rest[mid_rest > edge])) * 10 < 0.002
n_start, mid_start, field_start = electrostatics(static)
n_end, mid_end, field_end = electrostatics(static + [emptied])
change = n_end - n_start
predicted = predicted_change([emptied], n_start)
assert change < 0 and abs(change / predicted - 1) < 2e-3
n_fine = electrostatics(static + [emptied], step=5)[0]
n_start_fine = electrostatics(static, step=5)[0]
mesh_shift = (n_fine - n_start_fine) - change
assert abs(mesh_shift / change) < 1e-6
destination_changes = []
for center in (5.0, 2000.0, 3500.0):
    holes = (center - 5, center + 5, sheet / 10)
    actual = electrostatics(static + [emptied, holes])[0] - n_start
    formula = predicted_change([emptied, holes], n_start)
    assert abs(actual / formula - 1) < 3e-3
    destination_changes.append((center, actual))
assert destination_changes[0][1] > 0
assert all(item[1] < 0 for item in destination_changes[1:])
in_slab = (mid_end > edge) & (mid_end < carbon_bottom)
minimum_field = np.min(field_end[in_slab])
peak_slab = np.max(field_end[in_slab])
start_field = np.mean(field_start[(mid_start > edge)
                                  & (mid_start < carbon_bottom)])
assert minimum_field > 0 and np.min(field_end[mid_end > edge]) > 0

# Emission formula in atomic units against detailed balance
ep, en, cp, cn = rates(temp0, level_hole)
hartree = sc.physical_constants['Hartree energy'][0]
bohr_cm = sc.physical_constants['Bohr radius'][0] * 100
kt_au = sc.k * temp0 / hartree
ep_formula = (2 * sigma_p / bohr_cm**2 * mass_h * kt_au**2
              / (np.pi**2 * degeneracy)
              * np.exp(-level_hole / (KB * temp0)) * hartree / sc.hbar)
assert abs(ep_formula / ep - 1) < 1e-4
n_cross = ep / cn

fractions = np.linspace(0, 1, 11)
tables = {}


def density_curve(temp):
    if temp not in tables:
        values = [electrostatics(static + [(edge, carbon_bottom, -rho*f)],
                                 temp)[0] for f in fractions]
        tables[temp] = CubicSpline(fractions, values)
    return tables[temp]


def transient(temp, level, free_n, retrap=False):
    """Rate equation followed by conversion into channel density."""
    emit_p, emit_n, cap_p, cap_n = rates(temp, level)
    gain = emit_p + cap_n * free_n
    drift = hole_mobility * minimum_field * 1e7

    def derivative(t, f):
        p = 0.0
        if retrap:
            p = emit_p * neutral * (1-f) * thickness * 1e-7 / (2*drift)
        minus = (donors + neutral * f) / neutral
        return gain * (1 - f) - (emit_n + cap_p * p) * minus

    time = np.linspace(0, 3 / gain, 501)
    solution = solve_ivp(derivative, (0, time[-1]), [0.0], t_eval=time,
                         method='LSODA', rtol=1e-9, atol=1e-11)
    assert solution.success
    curve = density_curve(temp)
    density = curve(solution.y[0])
    residual = (density - curve(1)) / (curve(0) - curve(1))
    rate = 1 / np.interp(1, -np.log(residual), time)
    return rate, density


rate_h, trace_h = transient(temp0, level_hole, 0)
rate_e, trace_e = transient(temp0, level_deep, n_cross)
trace_difference = np.max(abs(trace_h - trace_e)) / abs(change)
assert trace_h[-1] < trace_h[0] and trace_e[-1] < trace_e[0]
assert trace_difference < 1e-3 and abs(rate_h / ep_formula - 1) < 5e-3

temps = np.array([380.0, 400.0, 420.0])
inverse = 1 / (KB * temps)


def apparent_energy(level, supply):
    values = [transient(t, level, supply(t))[0] for t in temps]
    return -np.polyfit(inverse, np.log(values / temps**2), 1)[0], values


def activated_supply(t):
    return n_cross * np.exp(-level_hole * (1/(KB*t) - 1/(KB*temp0)))


energy_h, all_h = apparent_energy(level_hole, lambda t: 0.0)
energy_e, all_e = apparent_energy(level_deep, lambda t: n_cross)
energy_mimic, _ = apparent_energy(level_deep, activated_supply)
assert abs(energy_h - level_hole) < 0.003
assert abs(energy_e + 1.5 * KB * temp0) < 0.003
assert abs(energy_mimic - level_hole + 1.5 * KB * temp0) < 0.004

few = n_cross / 10
ratio_h = (transient(temp0, level_hole, 2*few)[0]
           / transient(temp0, level_hole, few)[0])
ratio_e = transient(temp0, level_deep, 2*n_cross)[0] / rate_e
assert abs(ratio_h - 1.2 / 1.1) < 0.003 and abs(ratio_e - 2) < 0.005

# Sizes of neglected effects
radius = np.geomspace(0.1, 100, 100001)
lowering = []
for field in (start_field, peak_slab):
    top = np.max(-COULOMB / (eps_gan * radius) - field * radius)
    formula = 2 * np.sqrt(COULOMB * field / eps_gan)
    assert abs(-top / formula - 1) < 1e-5
    lowering.append(-top)
pf_factors = np.exp(np.array(lowering) / (KB * temp0))
below = np.linspace(0, level_hole, 100001)
exponent = (below / (KB * temp0) - 4 / 3
            * np.sqrt(2 * mass_h / HB2) * below**1.5 / peak_slab)
tunnel_factor = np.exp(np.max(exponent))
rate_retrap = transient(temp0, level_hole, 0, True)[0]
heat_factor = rates(temp0 + 10, level_hole)[0] / ep
mass_factors = [rates(temp0, level_hole, m)[0] / ep for m in (1.0, 2.0)]

dz = 0.05
z_well = np.arange(1, 600) * dz
near_field = field_end[np.where(mid_end > 0)[0][0]]
well_field = near_field + n_end / (2 * EPS0 * eps_gan)
kinetic = HB2 / (2 * mass_e * dz**2)
_, wave = eigh_tridiagonal(2 * kinetic + well_field * z_well,
                           -kinetic * np.ones(len(z_well) - 1),
                           select='i', select_range=(0, 0))
centroid = np.sum(z_well * wave[:, 0]**2)
centroid_effect = predicted_change([emptied], n_start, centroid)
centroid_effect = centroid_effect / predicted - 1
current_ratios = [(n_end / n_start)**(1 + g) for g in (-0.5, 0, 0.5)]
assert all(value < 1 for value in current_ratios)
peak_buffer = np.max(abs(field_end[mid_end > 0])) * 10
assert peak_buffer < breakdown_rough
fermi_distance = brentq(lambda d: np.log(
    carrier_density(temp0, mass_e, d) / n_cross), 0.1, 2.0)
n_equilibrium = carrier_density(temp0, mass_e, gap - level_hole)


def show(label, value, unit=''):
    print(f'{label}: {value:.5g} {unit}'.rstrip())


print(f'Barrier, buffer depth: {barrier:g}, {depth:g} nm')
print(f'Carbon layer: {carbon_top:g} to {carbon_bottom:g} nm')
print(f'Permittivity barrier, GaN: {eps_barrier:g}, {eps_gan:g}')
print(f'Electron, hole mass: {mass_e:g}, {mass_h:g} electron masses')
print(f'Gap, hole-emitter level, deep level: {gap:g}, '
      f'{level_hole:g}, {level_deep:g} eV')
print(f'Acceptors, donors: {acceptors:.2e}, {donors:.2e} cm-3')
print(f'Hole, electron cross section: {sigma_p:.1e}, {sigma_n:.1e} cm2')
print(f'Neutral-acceptor degeneracy: {degeneracy:g}')
print(f'Temperature, substrate step: {temp0:g} K, {substrate_step:g} V')
print(f'Polarization sheet: {polarization*TO_CM2:.3e} cm-2')
print(f'Effective gate potential: {gate_potential:g} V')
show('Built-in potential', built_in, 'V')
show('Initial depletion edge', edge, 'nm')
show('Neutral acceptor sheet to empty', sheet * TO_CM2, 'cm-2')
show('Mean electrostatic weight', 1 - (edge+carbon_bottom)/(2*depth))
show('Channel density before substrate step', n_rest*TO_CM2, 'cm-2')
show('Density just after step', n_start*TO_CM2, 'cm-2')
show('Density after acceptor charging', n_end*TO_CM2, 'cm-2')
show('Slow density change, Poisson', change*TO_CM2, 'cm-2')
show('Slow density change, formula', predicted*TO_CM2, 'cm-2')
show('Slow current change at fixed mobility',
     100*(n_end/n_start-1), 'percent')
show('Mesh-halving shift of slow change', mesh_shift*TO_CM2, 'cm-2')
for center, value in destination_changes:
    show(f'Change with holes held at {center:g} nm',
         value*TO_CM2, 'cm-2')
show('Hole emission rate, detailed balance', ep, 's-1')
show('Hole emission rate, formula', ep_formula, 's-1')
show('Hole emission time', 1/ep, 's')
show('Electron capture coefficient', cn, 'cm3/s')
show('Electron density for equal rates', n_cross, 'cm-3')
show('Its Fermi distance below conduction band', fermi_distance, 'eV')
show('Electron density with Fermi level at acceptor',
     n_equilibrium, 'cm-3')
show('Largest trace difference / total fall', trace_difference)
for t, h, e in zip(temps, all_h, all_e):
    print(f'Rates at {t:g} K, emission / capture: {h:.4g} / {e:.4g} s-1')
show('Apparent energy, hole emission', energy_h, 'eV')
show('Apparent energy, constant-supply capture', energy_e, 'eV')
show('Apparent energy, activated-supply capture', energy_mimic, 'eV')
show('Emitter rate ratio, electrons 0.1 to 0.2 of crossover', ratio_h)
show('Capture rate ratio when electrons double', ratio_e)
print(f'Cell-midpoint slab field at start, final minimum, final peak: '
      f'{start_field*10:.3f}, {minimum_field*10:.3f}, '
      f'{peak_slab*10:.3f} MV/cm')
print(f'Poole-Frenkel lowering, start / peak: '
      f'{lowering[0]:.3f} / {lowering[1]:.3f} eV')
print(f'One-dimensional Poole-Frenkel rate factor, start / peak: '
      f'{pf_factors[0]:.1f} / {pf_factors[1]:.1f}')
show('Largest tunnelling integrand over energy, peak field', tunnel_factor)
print(f'Hole mobility used for retrapping: {hole_mobility:g} cm2/Vs')
show('Rate with retrapping / without', rate_retrap/rate_h)
show('Emission rate factor for 10 K heating', heat_factor)
print(f'Rate factor for hole mass 1 / 2: '
      f'{mass_factors[0]:.3f} / {mass_factors[1]:.3f}')
show('2DEG centroid estimate', centroid, 'nm')
show('Rigid-sheet shift effect on density change', 100*centroid_effect, 'percent')
print('Current ratio, mobility exponent -0.5 / 0 / 0.5: '
      + ' / '.join(f'{x:.4f}' for x in current_ratios))
print(f'Peak buffer field / rough breakdown: '
      f'{peak_buffer:.3f} / {breakdown_rough:g} MV/cm')
print('done: every assertion held')
```

Output:

```
Barrier, buffer depth: 20, 4000 nm
Carbon layer: 300 to 1000 nm
Permittivity barrier, GaN: 9, 9.5
Electron, hole mass: 0.2, 1.5 electron masses
Gap, hole-emitter level, deep level: 3.4, 0.9, 1.7 eV
Acceptors, donors: 5.00e+16, 3.00e+16 cm-3
Hole, electron cross section: 1.0e-14, 1.0e-17 cm2
Neutral-acceptor degeneracy: 2
Temperature, substrate step: 400 K, -100 V
Polarization sheet: 1.100e+13 cm-2
Effective gate potential: -0.8 V
Built-in potential: 2.5 V
Initial depletion edge: 470.37 nm
Neutral acceptor sheet to empty: 1.0593e+12 cm-2
Mean electrostatic weight: 0.8162
Channel density before substrate step: 8.4225e+12 cm-2
Density just after step: 7.1508e+12 cm-2
Density after acceptor charging: 6.314e+12 cm-2
Slow density change, Poisson: -8.3684e+11 cm-2
Slow density change, formula: -8.3723e+11 cm-2
Slow current change at fixed mobility: -11.703 percent
Mesh-halving shift of slow change: -0.15821 cm-2
Change with holes held at 5 nm: 1.8727e+11 cm-2
Change with holes held at 2000 nm: -3.2429e+11 cm-2
Change with holes held at 3500 nm: -7.0873e+11 cm-2
Hole emission rate, detailed balance: 16.475 s-1
Hole emission rate, formula: 16.475 s-1
Hole emission time: 0.060696 s
Electron capture coefficient: 2.7783e-10 cm3/s
Electron density for equal rates: 5.93e+10 cm-3
Its Fermi distance below conduction band: 0.61633 eV
Electron density with Fermi level at acceptor: 1.0963e-13 cm-3
Largest trace difference / total fall: 1.0282e-13
Rates at 380 K, emission / capture: 3.764 / 16.06 s-1
Rates at 400 K, emission / capture: 16.48 / 16.48 s-1
Rates at 420 K, emission / capture: 63 / 16.89 s-1
Apparent energy, hole emission: 0.90002 eV
Apparent energy, constant-supply capture: -0.051577 eV
Apparent energy, activated-supply capture: 0.84842 eV
Emitter rate ratio, electrons 0.1 to 0.2 of crossover: 1.0909
Capture rate ratio when electrons double: 2
Cell-midpoint slab field at start, final minimum, final peak: 0.250, 0.215, 0.413 MV/cm
Poole-Frenkel lowering, start / peak: 0.123 / 0.158 eV
One-dimensional Poole-Frenkel rate factor, start / peak: 35.6 / 98.6
Largest tunnelling integrand over energy, peak field: 1.0922
Hole mobility used for retrapping: 10 cm2/Vs
Rate with retrapping / without: 0.9533
Emission rate factor for 10 K heating: 1.9862
Rate factor for hole mass 1 / 2: 0.667 / 1.333
2DEG centroid estimate: 1.8825 nm
Rigid-sheet shift effect on density change: 0.30535 percent
Current ratio, mobility exponent -0.5 / 0 / 0.5: 0.9397 / 0.8830 / 0.8297
Peak buffer field / rough breakdown: 0.480 / 3 MV/cm
done: every assertion held
```
